# Impurity Levels Pinned at a Zero of the Host Green Function: test program

```python
# RESULT UNDER TEST
# One orbital |0> of a tight-binding crystal H0 is shifted in energy by U.
# A gap level E obeys 1 = U*G0(E), with G0(E) = <0|(E-H0)^-1|0>.
# If G0 has a zero inside the gap, the level tends to that zero as |U| grows;
# the zero is the level of the crystal with orbital 0 removed (vacancy).
# Host: A sites at +DELTA, B sites at -DELTA, one strong bond V and three weak
# bonds W per site; f(k) = V + W*(sum of three phases), bands +-sqrt(DELTA^2+|f|^2).
# Energies are in eV, measured from the middle of the gap. Impurity on an A site.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

DELTA, V, W = 0.4, 3.0, 0.8
F_MIN = V - 3 * W
EC = np.hypot(DELTA, F_MIN)
E_TOP = np.hypot(DELTA, V + 3 * W)


def inverse_mean(energy, n=60):
    """Brillouin-zone mean of 1/(DELTA^2 - E^2 + |f|^2), infinite crystal.
    One angle is done analytically; the other two use points that cluster
    at the band-edge wavevector, and differences are formed without cancellation."""
    s = (EC - energy) * (EC + energy)
    x, wt = np.polynomial.legendre.leggauss(n)
    u = (x + 1) / 2
    q = np.pi * u**3
    weight = 3 * u**2 * wt / 4
    q = np.concatenate([q, -q])
    weight = np.concatenate([weight, weight])
    p = 2 * np.sin(q / 2)**2
    p_sum = p[:, None] + p[None, :]
    s_sum = np.sin(q)[:, None] + np.sin(q)[None, :]
    r0 = V - 2 * W
    diff = 2 * r0 * W * p_sum + W**2 * p_sum**2 + W**2 * s_sum**2
    a = np.sqrt(r0**2 + diff)
    d = diff / (a + r0)
    product = (s + d * (2 * F_MIN + d)) * (s - F_MIN**2 + (a + W)**2)
    return weight @ (1 / np.sqrt(product)) @ weight


def green(energy, n=60):
    return -(energy + DELTA) * inverse_mean(energy, n)


def green_slope(energy, h=1e-4):
    return (green(energy + h) - green(energy - h)) / (2 * h)


def level(u):
    lo, hi = (-DELTA, EC) if u < 0 else (-EC, -DELTA)
    return brentq(lambda e: green(e) - 1 / u, lo, hi, xtol=1e-12)


def f_squared(n, shift=0.0):
    ph = np.exp(1j * (np.pi + 2 * np.pi * (np.arange(n) + shift) / n))
    f = V + W * (ph[:, None, None] + ph[None, :, None] + ph[None, None, :])
    return np.abs(f)**2


def mesh_green(energy, f2):
    return (energy + DELTA) * np.mean(1 / (energy**2 - DELTA**2 - f2))


def mesh_level(u, f2):
    return brentq(lambda e: mesh_green(e, f2) - 1 / u, -DELTA, EC - 1e-10,
                  xtol=1e-13)


def supercell(size, u=0.0, neighbour_shift=0.0, bond_scale=1.0):
    """Real-space Hamiltonian; A sites first, then B sites; impurity is index 0."""
    cells = size**3
    idx = np.arange(cells).reshape(size, size, size)
    h = np.zeros((2 * cells, 2 * cells))
    a = idx.ravel()
    h[a, cells + a] = V
    neighbours = [cells]
    for axis in range(3):
        b = cells + np.roll(idx, -1, axis).ravel()
        h[a, b] = W
        neighbours.append(b[0])
    h[0, :] *= bond_scale
    h = h + h.T
    h[a, a] = DELTA
    h[cells + a, cells + a] = -DELTA
    h[0, 0] += u
    for b in neighbours:
        h[b, b] += neighbour_shift
    return h, neighbours


def state(h, index):
    e, vec = eigh(h, subset_by_index=[index, index])
    return e[0], vec[:, 0]


# General matrix: zeros of G0 are the levels with the orbital removed,
# and they are the limits of the finite levels for huge U.
rng = np.random.default_rng(3)
m = rng.normal(size=(10, 10))
m = m + m.T
removed = np.linalg.eigvalsh(m[1:, 1:])
for e in removed:
    assert abs(np.linalg.inv(e * np.eye(10) - m)[0, 0]) < 1e-8
big = m.copy()
big[0, 0] += 1e7
assert np.allclose(np.linalg.eigvalsh(big)[:-1], removed, atol=1e-4)

# Infinite-crystal function: fall through the gap, and the band-edge value
# against a three-dimensional k-sum extrapolated in mesh spacing.
grid = np.linspace(-EC, EC, 41)
assert np.all(np.diff([green(e) for e in grid]) < 0)
sums = [np.mean(1 / (f_squared(n, 0.5) - F_MIN**2)) for n in (40, 80)]
edge_sum = 2 * sums[1] - sums[0]
edge_mean = inverse_mean(EC)
assert abs(edge_sum / edge_mean - 1) < 1e-3
u_attr, u_rep = 1 / green(EC), 1 / green(-EC)
u_attr_fine = 1 / green(EC, 90)
assert abs(u_attr_fine - u_attr) < 1e-3

# Threshold: below it the binding dies with cell size, above it it stays.
weak = [EC - mesh_level(-4.0, f_squared(n)) for n in (16, 32)]
strong = [EC - mesh_level(-8.0, f_squared(n)) for n in (16, 32)]
assert abs(u_attr) > 4.0 and abs(u_attr) < 8.0
assert weak[0] / weak[1] > 3.5
assert abs(strong[0] / strong[1] - 1) < 0.01

# Diagonalized supercells against the secular equation.
U0, L = -10.0, 8
N = L**3
h0, near = supercell(L, U0)
e8, psi = state(h0, N)
e_bulk = level(U0)
e10, _ = state(supercell(10, U0)[0], 1000)
assert abs(e8 - mesh_level(U0, f_squared(L))) < 1e-9
assert abs(e10 - e_bulk) < 2e-3
weight_bulk = -1 / (U0**2 * green_slope(e_bulk))
weight_cell = psi[0]**2
slope = (level(U0 + 0.1) - level(U0 - 0.1)) / 0.2
assert abs(weight_bulk / weight_cell - 1) < 0.02
assert abs(slope / weight_cell - 1) < 0.02
e_hyper, psi_hyper = state(h0, 0)
assert e_hyper < -E_TOP
assert abs(U0 * mesh_green(e_hyper, f_squared(L)) - 1) < 1e-8

# Vacancy and the approach to it from both signs of U.
vac_h = supercell(L)[0][1:, 1:]
e_vac, psi_vac = state(vac_h, N - 1)
mean0 = inverse_mean(-DELTA)
partner = 1 / (V**2 * mean0)
assert abs(e_vac + DELTA) < 1e-9
assert abs(psi_vac[N - 1]**2 - partner) < 5e-3
limits = {}
for u, index in ((-1000.0, N), (1000.0, N - 1)):
    limits[u] = state(supercell(L, u)[0], index)[0]
    assert abs(limits[u] - (-DELTA - 1 / (u * mean0))) < 2e-4

# Shorter impurity bonds: scaled self-energy against diagonalization.
scale = 0.95**-2


def relaxed_level(u):
    def equation(e):
        sigma_g = (e - DELTA) * green(e) - 1
        return (e - DELTA - u) * green(e) - scale**2 * sigma_g
    return brentq(equation, -DELTA, EC)


relax_cell = state(supercell(L, U0, bond_scale=scale)[0], N)[0]
relax_shift = relaxed_level(U0) - e_bulk
assert abs(relax_shift - (relax_cell - e8)) < 3e-3
relax_far = relaxed_level(-1000.0) - level(-1000.0)
assert abs(relax_far) < 0.05 * abs(relax_shift)

# Screened Coulomb potential on the four neighbours.
EPS_R, DIST_NM, TEMP = 12.0, 0.25, 300.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R * DIST_NM * 1e-9)
e_tail, _ = state(supercell(L, U0, neighbour_shift=-coulomb)[0], N)
near_weight = np.sum(psi[near]**2)
tail_shift = e_tail - e8
assert -coulomb < tail_shift < 0
kt = const.k * TEMP / const.e

# Counterexample: narrow orbital at 8 eV, broad cubic band (-6..6 eV), mixing 1 eV.
C_LEVEL, C_MIX, CL = 8.0, 1.0, 6
c_ev = (C_LEVEL + 6) / 2 - np.hypot((C_LEVEL - 6) / 2, C_MIX)
c_ec = (C_LEVEL - 6) / 2 + np.hypot((C_LEVEL + 6) / 2, C_MIX)
ck = np.cos(2 * np.pi * (np.arange(40) + 0.5) / 40)
band = 2 * (ck[:, None, None] + ck[None, :, None] + ck[None, None, :])


def counter_green(e):
    return np.mean((e - band) / ((e - C_LEVEL) * (e - band) - C_MIX**2))


c_low, c_high = counter_green(c_ev + 0.05), counter_green(c_ec - 0.05)
assert c_high < c_low < 0
cn = CL**3
ci = np.arange(cn).reshape(CL, CL, CL)
hop = np.zeros((cn, cn))
for axis in range(3):
    hop[ci.ravel(), np.roll(ci, 1, axis).ravel()] = 1.0
hop = hop + hop.T
c_h = np.block([[C_LEVEL * np.eye(cn), C_MIX * np.eye(cn)],
                [C_MIX * np.eye(cn), hop]])
counts = {}
for u in (-1.0, -10.0):
    trial = c_h.copy()
    trial[0, 0] += u
    ev = np.linalg.eigvalsh(trial)
    counts[u] = int(np.sum((ev > c_ev + 0.05) & (ev < c_ec - 0.05)))
assert counts[-1.0] == 1 and counts[-10.0] == 0

print(f"Inputs: Delta = {DELTA} eV, v = {V} eV, w = {W} eV")
print(f"Band edges Ev, Ec = {-EC:.4f}, {EC:.4f} eV; gap = {2*EC:.4f} eV")
print(f"Outer band limits = -/+ {E_TOP:.4f} eV")
print(f"G0 at Ev, Ec = {green(-EC):.5f}, {green(EC):.5f} 1/eV")
print(f"Threshold U, attractive = {u_attr:.3f} eV")
print(f"Threshold U, repulsive = {u_rep:.3f} eV")
print(f"Threshold shift, finer integration = {u_attr_fine-u_attr:.1e} eV")
print(f"Edge mean, integral and 3D sum = {edge_mean:.5f}, {edge_sum:.5f} 1/eV^2")
print(f"U=-4 eV binding, cells 16^3, 32^3 = {weak[0]:.6f}, {weak[1]:.6f} eV")
print(f"U=-8 eV binding, cells 16^3, 32^3 = {strong[0]:.6f}, {strong[1]:.6f} eV")
print("Infinite crystal: U (eV), E (eV), Ec-E (eV), impurity weight")
for u in (-6.0, -8.0, -10.0, -12.0, -15.0, -20.0, -40.0, -100.0):
    e = level(u)
    print(f"  {u:7.1f} {e:9.4f} {EC-e:9.4f} {-1/(u*u*green_slope(e)):9.5f}")
print(f"Limit E_inf = {-DELTA:.4f} eV; Ec-E_inf = {EC+DELTA:.4f} eV")
print(f"E_inf above valence edge = {EC-DELTA:.4f} eV")
print(f"Vacancy supercell level = {e_vac:.6f} eV")
print(f"Mean 1/|f|^2 = -G0'(E_inf) = {mean0:.5f} 1/eV^2")
print(f"Vacancy weight on strong partner: formula {partner:.4f}")
print(f"  same from supercell {psi_vac[N-1]**2:.4f}")
for u, e in limits.items():
    print(f"U={u:.0f} eV: supercell {e:.5f}, asymptote {-DELTA-1/(u*mean0):.5f} eV")
print(f"U=-10 eV level: cell 8^3 {e8:.5f}, cell 10^3 {e10:.5f} eV")
print(f"  infinite crystal {e_bulk:.5f} eV; 8^3 to 10^3 shift {e10-e8:.1e} eV")
print(f"U=-10 eV weight: formula {weight_bulk:.5f}, supercell {weight_cell:.5f}")
print(f"U=-10 eV dE/dU from level differences = {slope:.5f}")
print(f"U=-10 eV hyperdeep level = {e_hyper:.4f} eV, weight {psi_hyper[0]**2:.4f}")
print(f"Neglected effects, inputs: eps_r = {EPS_R}, d = {DIST_NM} nm, T = {TEMP} K")
print(f"Screened Coulomb energy at d = {coulomb:.4f} eV")
print(f"U=-10 eV supercell weight on four neighbours = {near_weight:.4f}")
print(f"U=-10 eV shift by neighbour potential = {tail_shift:.4f} eV")
print(f"Hopping factor for 5 % shorter bonds = {scale:.4f}")
print(f"Bond-shortening shift, U=-10 eV = {relax_shift:.4f} eV")
print(f"Bond-shortening shift, U=-1000 eV = {relax_far:.5f} eV")
print(f"Thermal energy kT = {kt:.5f} eV; (Ec-E)/kT at U=-10 eV = {(EC-e_bulk)/kt:.2f}")
print(f"Counterexample: orbital {C_LEVEL} eV, mixing {C_MIX} eV, band -6 to 6 eV")
print(f"  gap from {c_ev:.4f} to {c_ec:.4f} eV")
print(f"  G0 0.05 eV inside lower, upper edge = {c_low:.4f}, {c_high:.4f} 1/eV")
print(f"  gap levels for U=-1, -10 eV = {counts[-1.0]}, {counts[-10.0]}")
print("all assertions hold")
```

Running it gives:

```
Inputs: Delta = 0.4 eV, v = 3.0 eV, w = 0.8 eV
Band edges Ev, Ec = -0.7211, 0.7211 eV; gap = 1.4422 eV
Outer band limits = -/+ 5.4148 eV
G0 at Ev, Ec = 0.06444, -0.22499 1/eV
Threshold U, attractive = -4.445 eV
Threshold U, repulsive = 15.518 eV
Threshold shift, finer integration = -2.5e-07 eV
Edge mean, integral and 3D sum = 0.20068, 0.20068 1/eV^2
U=-4 eV binding, cells 16^3, 32^3 = 0.004078, 0.000670 eV
U=-8 eV binding, cells 16^3, 32^3 = 0.298401, 0.298399 eV
Infinite crystal: U (eV), E (eV), Ec-E (eV), impurity weight
     -6.0    0.6054    0.1157   0.09776
     -8.0    0.4227    0.2984   0.08123
    -10.0    0.2819    0.4392   0.06043
    -12.0    0.1772    0.5439   0.04518
    -15.0    0.0656    0.6555   0.03047
    -20.0   -0.0506    0.7717   0.01766
    -40.0   -0.2280    0.9491   0.00441
   -100.0   -0.3325    1.0536   0.00069
Limit E_inf = -0.4000 eV; Ec-E_inf = 1.1211 eV
E_inf above valence edge = 0.3211 eV
Vacancy supercell level = -0.400000 eV
Mean 1/|f|^2 = -G0'(E_inf) = 0.15087 1/eV^2
Vacancy weight on strong partner: formula 0.7365
  same from supercell 0.7352
U=-1000 eV: supercell -0.39337, asymptote -0.39337 eV
U=1000 eV: supercell -0.40660, asymptote -0.40663 eV
U=-10 eV level: cell 8^3 0.28118, cell 10^3 0.28179 eV
  infinite crystal 0.28187 eV; 8^3 to 10^3 shift 6.1e-04 eV
U=-10 eV weight: formula 0.06043, supercell 0.06021
U=-10 eV dE/dU from level differences = 0.06043
U=-10 eV hyperdeep level = -10.6968 eV, weight 0.8974
Neglected effects, inputs: eps_r = 12.0, d = 0.25 nm, T = 300.0 K
Screened Coulomb energy at d = 0.4800 eV
U=-10 eV supercell weight on four neighbours = 0.6463
U=-10 eV shift by neighbour potential = -0.3216 eV
Hopping factor for 5 % shorter bonds = 1.1080
Bond-shortening shift, U=-10 eV = 0.1293 eV
Bond-shortening shift, U=-1000 eV = 0.00151 eV
Thermal energy kT = 0.02585 eV; (Ec-E)/kT at U=-10 eV = 16.99
Counterexample: orbital 8.0 eV, mixing 1.0 eV, band -6 to 6 eV
  gap from 5.5858 to 8.0711 eV
  G0 0.05 eV inside lower, upper edge = -0.3813, -9.8746 1/eV
  gap levels for U=-1, -10 eV = 1, 0
all assertions hold
```
